Zero-strain bonding temperature for glass and silicon

Student: A glass and silicon have equal expansion coefficients at a temperature T_x. Why not bond them at T_x, if the finished stack is to be free of thermal mismatch at its service temperature T_0?

Lecturer: Because equal coefficients at one temperature mean equal rates of length change at that temperature. Mismatch at T_0 is a difference of lengths, and lengths collect the rates over the whole path from bonding to service. Let us define both quantities and then find the bonding temperature T_b that works.

Student: Then start with the coefficient. Which one do you mean?

Lecturer: The instantaneous linear coefficient of a free, unstressed body of length L:

α(T) = (1/L) dL/dT = d(ln L)/dT.   (1)

The index g stands for the glass and s for silicon. The expansion difference is

Δα(T) = α_g(T) − α_s(T).

The premises are these.

P1. Each body is at a uniform temperature, the same for both, and expands equally in all directions of the bond plane.

P2. The free length of each body depends on temperature alone. Relaxation of the glass, ion drift and chemical change add no length change of their own.

P3. At T_b both bodies are flat and free of stress, and from then on their faces are locked together without slip. The joint itself has no thickness.

P4. Over the whole temperature range used, Δα(T) = k (T − T_x), with a constant k ≠ 0.

P5. At T_0 both bodies are linearly elastic, with positive stiffness, and no outside load acts on the stack.

Student: In P3, what if the faces touch at one temperature but can still slide until the stack has cooled some way?

Lecturer: Then T_b is the temperature at which sliding stops. Before that, each body takes its free length and no mismatch is stored. P3 defines T_b by the locking of two stress-free faces, so the reading of the heater at first contact does not enter.

Student: All right. How do you turn this into a mismatch?

Lecturer: At T_b, mark a segment of the same length ℓ_b on each face. Now imagine the bodies separated and brought to a temperature T. The segments take their free lengths ℓ_g(T) and ℓ_s(T). Define the mismatch as

m(T) = ln[ℓ_g(T)/ℓ_s(T)].   (2)

A positive m means that the free glass segment is the longer one. A negative m means that it is the shorter one.

Student: Why a logarithm? I would have used the relative difference of the lengths.

Lecturer: The relative difference is ℓ_g/ℓ_s − 1 = exp(m) − 1. It vanishes when m = 0 and at no other real m, so both measures give the same zero-strain condition. The logarithm lets us integrate (1) without a small-strain approximation:

ln[ℓ_g(T)/ℓ_b] = ∫ from T_b to T of α_g(T′) dT′,
ln[ℓ_s(T)/ℓ_b] = ∫ from T_b to T of α_s(T′) dT′.

Subtract the second line from the first. The common length ℓ_b cancels:

m(T) = ∫ from T_b to T of Δα(T′) dT′.   (3)

Student: That shows a difference in free lengths. But the bodies are bonded, so their lengths are equal. Why should m = 0 mean that there is no stress?

Lecturer: Let us work out the stress. Hold the stack flat by a clamp that supplies bending moments but no net in-plane force, and look at a region away from the edges. Both segments then have one common length ℓ. Their elastic strains, positive in tension, are

e_g = ln(ℓ/ℓ_g),   e_s = ln(ℓ/ℓ_s).

Subtracting gives

e_s − e_g = ln(ℓ_g/ℓ_s) = m.   (4)

Let an equal biaxial strain e produce an equal biaxial stress M e in each body, with biaxial moduli M_g and M_s, and let the thicknesses be h_g and h_s. To first order in the strains, zero net in-plane force per unit width requires

M_g h_g e_g + M_s h_s e_s = 0.   (5)

Insert e_s = e_g + m from (4) into (5):

(M_g h_g + M_s h_s) e_g = −M_s h_s m,

and therefore

e_g = −M_s h_s m/(M_g h_g + M_s h_s),
e_s = M_g h_g m/(M_g h_g + M_s h_s).   (6)

All moduli and thicknesses are positive. So m > 0 puts the glass in compression and silicon in tension, while m < 0 does the reverse. If m = 0, both strains and both stresses vanish.

Student: You clamped the stack. What happens when you let go?

Lecturer: For m = 0 there is no stress in either body, so the clamp carries no moment. Taking it away changes nothing: the stack stays flat and unstressed. The thicknesses and moduli set how large the stresses are when m differs from zero, but they do not move the point m = 0.

Student: So the task is to make the integral (3) vanish at T = T_0. Please do the integral in full.

Lecturer: With P4, substitute y = T′ − T_x. Then dT′ = dy, and the limits become T_b − T_x and T_0 − T_x:

m(T_0) = k ∫ from T_b − T_x to T_0 − T_x of y dy
       = (k/2) [(T_0 − T_x)² − (T_b − T_x)²].   (7)

Factor the difference of squares. The difference of the two brackets is T_0 − T_b, and their sum is T_0 + T_b − 2T_x. Hence

m(T_0) = (k/2) (T_0 − T_b) (T_0 + T_b − 2T_x).   (8)

Since k ≠ 0, the product vanishes if and only if one of the two temperature factors does:

T_b = T_0   or   T_b = 2T_x − T_0.   (9)

Student: There are two answers. Which one do I take?

Lecturer: The first says that the stack is bonded at its service temperature. There is then no temperature change between bonding and service, and the mismatch is zero whatever the coefficients are. For bonding at any other temperature, the second is the one solution:

T_b = 2T_x − T_0.   (10)

It lies above T_0 when T_x lies above T_0. If T_x = T_0, the two solutions coincide.

Student: I still find T_x attractive. What does (7) say if I insist on bonding there?

Lecturer: Set T_b = T_x in (7). The second square vanishes and the first remains:

m(T_0) = (k/2) (T_0 − T_x)².   (11)

This differs from zero whenever T_0 differs from T_x. On the way from T_x to T_0, the expansion difference keeps one sign, so every interval of cooling adds to the mismatch with the same sign and nothing cancels.

Student: And with (10) something does cancel?

Lecturer: Yes. Divide (8) by T_0 − T_b to get the average expansion difference over the path:

m(T_0)/(T_0 − T_b) = k [(T_0 + T_b)/2 − T_x].

The average of a linear function over an interval is its value at the midpoint. To make the average zero, the midpoint of T_0 and T_b has to be T_x. That is (10) again: bonding lies as far above the crossing as service lies below it. The part of the path above T_x and the part below it contribute equal amounts of opposite sign.

Student: Then the stack is not stress-free during cooling.

Lecturer: Correct. Put T_b = 2T_x − T_0 into (3) and leave the upper limit T free. The same factoring gives

m(T) = (k/2) (T − T_b) (T − T_0).   (12)

This is a parabola in T with zeros at T_b and T_0. Its derivative is Δα(T), which vanishes at T_x, so the largest magnitude between bonding and service occurs there:

m(T_x) = −(k/2) (T_x − T_0)².   (13)

Compare this with (11). The magnitude is the same and the sign is opposite. Bonding at T_x leaves that magnitude in the stack at service. Bonding at 2T_x − T_0 passes through it during cooling and returns to zero at service.

Student: My data sheet lists mean coefficients, taken from a reference temperature T_r up to T. Can I read T_x off where those two curves cross?

Lecturer: No, unless you convert. Define the mean coefficient of a free body as ln[L(T)/L(T_r)]/(T − T_r). By (1), the difference of the two mean coefficients is

[1/(T − T_r)] ∫ from T_r to T of Δα(T′) dT′ = k [(T + T_r)/2 − T_x].   (14)

Call its zero T_m. Then

T_m = 2T_x − T_r,   or   T_x = (T_m + T_r)/2.

Insert this T_x into (10):

T_b = T_m + T_r − T_0.   (15)

If the reference temperature equals the service temperature, T_b = T_m. In that case the crossing of the mean coefficients already is the zero-strain bonding temperature. Equation (10) takes the crossing of the instantaneous coefficients.

Student: How much does the linear law matter? Suppose there is some curvature.

Lecturer: Add a quadratic term, so that

Δα(T) = k (T − T_x) + q (T − T_x)²,

and keep T_b = 2T_x − T_0. Write D = T_x − T_0. In the variable y the path runs from +D to −D. The linear term integrates to zero, and the quadratic term gives

m(T_0) = q ∫ from D to −D of y² dy = −(2/3) q D³.   (16)

So curvature at the crossing leaves a mismatch. The cancellation rests on Δα being odd about T_x, and P4 supplies that property. For a general Δα(T), the condition to solve is (3) set to zero at T_0.

Student: Suppose P4 holds, but my oven misses the target by δ. What is left then?

Lecturer: Put T_b = 2T_x − T_0 + δ into (8). The two factors are

T_0 − T_b = −(2D + δ),
T_0 + T_b − 2T_x = δ.

Their product gives

m(T_0) = −k D δ − (k/2) δ².   (17)

To first order in δ, the residual mismatch is −k D δ. The factor k D is Δα at the intended bonding temperature, since that temperature lies D above T_x. An error in the crossing temperature acts differently: by (10), raising T_x by one kelvin raises the required T_b by two kelvin, while raising T_0 by one kelvin lowers it by one.

Student: May I use degrees Celsius in (10)? Doubling a Celsius temperature looks suspicious.

Lecturer: Write each absolute temperature as T = t + c, where t is the Celsius reading and c is the fixed offset. Then (10) becomes

t_b + c = 2(t_x + c) − (t_0 + c) = 2t_x − t_0 + c.

The offset cancels, so t_b = 2t_x − t_0. The rule survives because its coefficients, 2 and −1, add up to 1. Temperature differences, and therefore k, have the same values on both scales.

Student: Then let us put in numbers. The glass crosses silicon at 150 °C and the stack is used at 20 °C.

Lecturer: We take 150 °C as the crossing of the instantaneous coefficients and apply P1 to P5 to this model pair. Equation (10) gives

t_b = 2 × 150 °C − 20 °C = 280 °C.

Bonding lies 130 K above the crossing, and service lies 130 K below it.

Student: Can you show me the cancellation as strains?

Lecturer: For that we need a slope. Take the assumed value k = -5 × 10⁻⁹ K⁻². Its negative sign means that, in this model, the glass has the larger coefficient below the crossing and the smaller one above it. The contributions to m are:

Cooling from 280 °C to 150 °C: 4.22 × 10⁻⁵
Cooling from 150 °C to 20 °C: −4.22 × 10⁻⁵
Sum at service: 0

Student: And if I bond at 150 °C after all?

Lecturer: Then the first contribution is missing and the second one stays: m = −4.22 × 10⁻⁵ at service. By (6), its negative sign puts the glass in tension and silicon in compression. These strains belong to the assumed slope. The bonding temperature of 280 °C does not depend on it, because k cancels from the condition m(T_0) = 0.